# Why free O²⁻ is unbound and how a Watson sphere binds it: a program that tests the result

```python
# Result under test: free O2- has no bound second electron in these calculations.
# The gap G = E(O2-) - E(O-) falls towards zero when one electron can enter an
# ever wider s Gaussian exp(-a r^2); for small a
#   G(a) ~ 3 hbar^2 a/(2 m) + e^2/(4 pi eps0) * 2 sqrt(2 a/pi).
# A Watson sphere (uniform shell, charge +2e, radius R) binds the closed-shell ion.
# Internal energies are in hartree and lengths in bohr; printed units are labelled.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import copy
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
EV = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0]
ANG = BOHR / const.angstrom
SHELL_CHARGE = 2.0


def angular_grid():
    """Directions and weights (sum 1), exact for the multipoles needed here."""
    mu, w = np.polynomial.legendre.leggauss(8)
    phi = 2 * np.pi * np.arange(12) / 12
    m, p = np.meshgrid(mu, phi, indexing='ij')
    s = np.sqrt(1 - m**2)
    dirs = np.stack([s * np.cos(p), s * np.sin(p), m], axis=-1).reshape(-1, 3)
    return dirs, np.repeat(w / 2, 12) / 12


DIRS, WEIGHTS = angular_grid()


def shell_matrix(mol, radius):
    """Electron-shell attraction from explicit point charges on the sphere."""
    total = np.zeros((mol.nao, mol.nao))
    for direction, weight in zip(DIRS, WEIGHTS):
        with mol.with_rinv_origin(radius * direction):
            total -= SHELL_CHARGE * weight * mol.intor('int1e_rinv')
    return total


def oxygen(charge, spin, basis, radius=None, guess=None, correlated=True):
    mol = gto.M(atom='O 0 0 0', basis={'O': basis}, charge=charge,
                spin=spin, verbose=0)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    if radius is not None:
        core = mf.get_hcore() + shell_matrix(mol, radius)
        mf.get_hcore = lambda *args: core
    mf.kernel(dm0=guess)
    if not mf.converged:
        orbitals, occupations = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(orbitals, occupations)
    assert mf.converged
    energy = None
    if correlated:
        solver = cc.CCSD(mf, frozen=1)
        solver.max_cycle = 100
        solver.conv_tol = 1e-6
        solver.conv_tol_normt = 1e-4
        solver.kernel()
        assert solver.converged
        energy = solver.e_tot + solver.ccsd_t()
    return SimpleNamespace(mol=mol, mf=mf, hf=mf.e_tot, cc=energy)


def rms_radius(atom):
    dm = atom.mf.make_rdm1()
    r2 = np.einsum('ij,ji', atom.mol.intor('int1e_r2'), dm)
    return np.sqrt(r2 / atom.mol.nelectron) * ANG


small = gto.basis.load('cc-pvdz', 'O')
aug = gto.basis.load('aug-cc-pvdz', 'O')
wide = copy.deepcopy(aug)
for l in (0, 1, 2):
    least = min(row[0] for sh in aug if sh[0] == l for row in sh[1:])
    wide.append([l, [least / 4, 1.0]])

# First electron: binding needs correlation.
neutral = oxygen(0, 2, aug)
anion = oxygen(-1, 1, aug)
a1_hf = (neutral.hf - anion.hf) * EV
a1_cc = (neutral.cc - anion.cc) * EV
assert a1_hf < 0 < a1_cc
print('Energies: frozen-core CCSD(T) unless marked HF')
print(f'First affinity of O, HF, aug-cc-pVDZ: {a1_hf:.3f} eV')
print(f'First affinity of O, CCSD(T), aug-cc-pVDZ: {a1_cc:.3f} eV')


def gaussian_gap_ev(exponent):
    a = exponent / BOHR**2
    kinetic = 3 * const.hbar**2 * a / (2 * const.m_e)
    coulomb = const.e**2 / (4 * np.pi * const.epsilon_0)
    return (kinetic + coulomb * 2 * np.sqrt(2 * a / np.pi)) / const.e


# Second electron: one added s function, open-shell triplet.
# The O- reference is shared; its response to the added function is tested.
gaps = []
for exponent in (1e-2, 1e-3, 1e-4):
    basis = copy.deepcopy(aug) + [[0, [exponent, 1.0]]]
    most_compact = exponent == 1e-2
    one = oxygen(-1, 1, basis, correlated=most_compact)
    two = oxygen(-2, 2, basis, guess=one.mf.make_rdm1())
    assert abs(one.hf - anion.hf) * EV < 0.02
    gap = (two.cc - anion.cc) * EV
    law = gaussian_gap_ev(exponent)
    outer = two.mf.mo_coeff[0][:, two.mol.nelec[0] - 1]
    size = np.sqrt(outer @ two.mol.intor('int1e_r2') @ outer) * ANG
    size_law = np.sqrt(3 / (4 * exponent)) * ANG
    gaps.append(gap)
    print(f'Added s exponent: {exponent:.4f} bohr^-2')
    print(f'  gap G, computed: {gap:.3f} eV; Gaussian law: {law:.3f} eV')
    print(f'  outer-electron rms radius: {size:.2f} angstrom;'
          f' law: {size_law:.2f} angstrom')
    if most_compact:
        shift = (one.cc - anion.cc) * EV
        assert abs(shift) < 0.02
        print(f'  change of E(O-) from this function: {shift:.3f} eV')
    else:
        assert abs(gap / law - 1) < 0.05
        assert abs(size / size_law - 1) < 0.05
assert gaps[0] > gaps[1] > gaps[2] > 0

# Conventional closed-shell 2p6 calculation in three bases.
closed_gaps, closed = [], []
for name, basis in (('cc-pVDZ', small), ('aug-cc-pVDZ', aug),
                    ('aug-cc-pVDZ plus wider s,p,d', wide)):
    one = anion if basis is aug else oxygen(-1, 1, basis)
    two = oxygen(-2, 0, basis)
    gap = (two.cc - one.cc) * EV
    level = two.mf.mo_energy[4] * EV
    assert level > 0
    closed_gaps.append(gap)
    closed.append(two)
    print(f'Free closed-shell O2-, {name}:')
    print(f'  gap {gap:.3f} eV; HF gap {(two.hf - one.hf)*EV:.3f} eV')
    print(f'  HF 2p level {level:.3f} eV;'
          f' HF rms radius {rms_radius(two):.3f} angstrom')
assert closed_gaps[0] > closed_gaps[1] > closed_gaps[2] > gaps[2]
kj = closed_gaps[1] * const.e * const.N_A / 1000
print(f'Free closed-shell gap, aug-cc-pVDZ: {kj:.1f} kJ/mol')

# Pairing prevents restricted HF from releasing just one electron.
p_basis = copy.deepcopy(aug) + [[1, [x, 1.0]] for x in (0.016, 0.004, 0.001)]
p_one = oxygen(-1, 1, p_basis, correlated=False)
p_two = oxygen(-2, 0, p_basis, correlated=False)
hf_gap_aug = (closed[1].hf - anion.hf) * EV
hf_gap_p = (p_two.hf - p_one.hf) * EV
assert 1.0 < hf_gap_p < hf_gap_aug
p_levels = p_two.mf.mo_energy[2:5] * EV
print('Free ion, added p exponents 0.016, 0.004, 0.001 bohr^-2:')
print(f'  restricted HF gap {hf_gap_p:.3f} eV;'
      f' rms radius {rms_radius(p_two):.3f} angstrom')
print(f'  occupied p levels {p_levels[0]:.3f} to {p_levels[2]:.3f} eV')

# Shell theorem, checked by integrating over the charged surface.
for r in (0.4, 1.7):
    average = quad(lambda u: 0.5 / np.sqrt(r*r + 1 - 2*r*u), -1, 1)[0]
    assert abs(average - 1 / max(r, 1)) < 1e-8

# The piecewise potential must reproduce the explicit-charge matrix.
R = 1.4 / ANG
x, w = np.polynomial.legendre.leggauss(160)
r = R + (x + 1) * 20
coords = (r[:, None, None] * DIRS[None, :, :]).reshape(-1, 3)
potential = SHELL_CHARGE * (1 / R - 1 / r)
factors = (20 * w * 4 * np.pi * r**2 * potential)[:, None] * WEIGHTS
values = anion.mol.eval_gto('GTOval_sph', coords)
piecewise = values.T @ (factors.ravel()[:, None] * values)
piecewise -= SHELL_CHARGE / R * anion.mol.intor('int1e_ovlp')
assert np.max(np.abs(piecewise - shell_matrix(anion.mol, R))) < 1e-6

# The same ion inside Watson spheres.
hf_binding = []
for radius, name, basis, correlated in (
        (1.4, 'aug-cc-pVDZ', aug, True),
        (1.4, 'same added p functions', p_basis, False),
        (2.0, 'aug-cc-pVDZ', aug, False)):
    one = oxygen(-1, 1, basis, radius / ANG, correlated=correlated)
    two = oxygen(-2, 0, basis, radius / ANG, correlated=correlated)
    value = (one.hf - two.hf) * EV
    level = two.mf.mo_energy[4] * EV
    assert value > 0 and level < 0
    hf_binding.append(value)
    print(f'Watson sphere R = {radius:.1f} angstrom, {name}:')
    print(f'  inner potential energy {-SHELL_CHARGE*ANG/radius*EV:.3f} eV;'
          f' HF binding I {value:.3f} eV')
    print(f'  HF 2p level {level:.3f} eV;'
          f' HF rms radius {rms_radius(two):.3f} angstrom')
    if correlated:
        cc_binding = (one.cc - two.cc) * EV
        assert cc_binding > 0
        print(f'  CCSD(T) binding I {cc_binding:.3f} eV')
free_change = hf_gap_aug - hf_gap_p
caged_change = abs(hf_binding[1] - hf_binding[0])
assert caged_change < 0.2 and free_change > 10 * caged_change
assert hf_binding[0] > hf_binding[2]
print(f'HF change from added p functions, free ion: {free_change:.3f} eV')
print(f'HF change from them, R = 1.4 angstrom: {caged_change:.4f} eV')

# Large sphere: one s electron outside a point-like O- ion.
big_R, step = 10 / ANG, 0.05
r = step * np.arange(1, 8000)
potential = 1 / r - SHELL_CHARGE / np.maximum(r, big_R)
energy, state = eigh_tridiagonal(1 / step**2 + potential,
                                 np.full(len(r) - 1, -0.5 / step**2),
                                 select='i', select_range=(0, 0))
probability = state[:, 0]**2
mean_r = np.sum(probability * r) * ANG
near_ion = np.sum(probability[r * ANG < 2])
assert energy[0] < 0 and near_ion < 0.05 and mean_r > 5
print('One-electron model, sphere radius 10.0 angstrom:')
print(f'  energy {energy[0]*EV:.3f} eV; mean distance {mean_r:.2f} angstrom')
print(f'  probability within 2 angstrom of nucleus: {near_ion:.2e}')
print('success')
```

Printed output:

```
Energies: frozen-core CCSD(T) unless marked HF
First affinity of O, HF, aug-cc-pVDZ: -0.523 eV
First affinity of O, CCSD(T), aug-cc-pVDZ: 1.187 eV
Added s exponent: 0.0100 bohr^-2
  gap G, computed: 3.825 eV; Gaussian law: 4.750 eV
  outer-electron rms radius: 5.07 angstrom; law: 4.58 angstrom
  change of E(O-) from this function: -0.001 eV
Added s exponent: 0.0010 bohr^-2
  gap G, computed: 1.361 eV; Gaussian law: 1.414 eV
  outer-electron rms radius: 14.57 angstrom; law: 14.49 angstrom
Added s exponent: 0.0001 bohr^-2
  gap G, computed: 0.436 eV; Gaussian law: 0.438 eV
  outer-electron rms radius: 45.84 angstrom; law: 45.83 angstrom
Free closed-shell O2-, cc-pVDZ:
  gap 13.870 eV; HF gap 14.703 eV
  HF 2p level 12.810 eV; HF rms radius 0.731 angstrom
Free closed-shell O2-, aug-cc-pVDZ:
  gap 6.742 eV; HF gap 9.297 eV
  HF 2p level 5.582 eV; HF rms radius 0.970 angstrom
Free closed-shell O2-, aug-cc-pVDZ plus wider s,p,d:
  gap 6.611 eV; HF gap 8.402 eV
  HF 2p level 3.310 eV; HF rms radius 1.346 angstrom
Free closed-shell gap, aug-cc-pVDZ: 650.5 kJ/mol
Free ion, added p exponents 0.016, 0.004, 0.001 bohr^-2:
  restricted HF gap 3.724 eV; rms radius 8.694 angstrom
  occupied p levels -12.356 to 0.804 eV
Watson sphere R = 1.4 angstrom, aug-cc-pVDZ:
  inner potential energy -20.571 eV; HF binding I 7.808 eV
  HF 2p level -10.832 eV; HF rms radius 0.838 angstrom
  CCSD(T) binding I 9.605 eV
Watson sphere R = 1.4 angstrom, same added p functions:
  inner potential energy -20.571 eV; HF binding I 7.820 eV
  HF 2p level -10.820 eV; HF rms radius 0.837 angstrom
Watson sphere R = 2.0 angstrom, aug-cc-pVDZ:
  inner potential energy -14.400 eV; HF binding I 4.075 eV
  HF 2p level -7.577 eV; HF rms radius 0.927 angstrom
HF change from added p functions, free ion: 5.573 eV
HF change from them, R = 1.4 angstrom: 0.0115 eV
One-electron model, sphere radius 10.0 angstrom:
  energy -1.012 eV; mean distance 11.55 angstrom
  probability within 2 angstrom of nucleus: 5.36e-06
success
```
